# Zeldovich Rearrangement of a Donor with a Short-Range Well

## Problem

An electron of effective mass $m$ is bound to a donor in a medium of relative permittivity $\varepsilon$. The donor core adds an attractive square well of radius $R$ and depth $V_0$:

$$V(r)=-\frac{e^2}{4\pi\varepsilon_0\varepsilon r}-V_0\,\theta(R-r).$$

Energies are counted from the conduction-band edge. Take $m=0.07\,m_e$, $\varepsilon=13$ and $R=1$ nm. How do the 1s and 2s energies change as $V_0$ passes the depth at which the well alone would first bind? Where is the change centred, how wide is it, and does 2s reach the energy that 1s had without the well?

The natural units are

$$a=\frac{4\pi\varepsilon_0\varepsilon\hbar^2}{me^2}=9.83\ \text{nm},\qquad \mathrm{Ry}=\frac{\hbar^2}{2ma^2}=5.64\ \text{meV}.$$

Thus $R/a=0.102$. Without the well, $E_n=-\mathrm{Ry}/n^2$, so 1s lies at $-5.64$ meV and 2s at $-1.41$ meV.

## First estimate by scaling

Leave out the Coulomb term. For an s state with $u=r\psi$, the zero-energy solution inside the well is $\sin kr$, with $k^2=2mV_0/\hbar^2$. Outside it is a straight line proportional to $r-a_s$, which defines the scattering length $a_s$. Equal logarithmic derivatives at $R$ require $k\cot kR=1/(R-a_s)$, hence

$$a_s=R\left(1-\frac{\tan x}{x}\right),\qquad x=kR .$$

A bound state first appears when $a_s$ diverges, at $x=\pi/2$:

$$V_c=\frac{\pi^2\hbar^2}{8mR^2}=1.343\ \text{eV}.$$

Write $V_0=V_c(1+\delta)$. For small $\delta$, $x\approx\pi/2+\pi\delta/4$ and $\tan x\approx-4/(\pi\delta)$, so $a_s\approx 8R/(\pi^2\delta)$. The core should matter strongly once $|a_s|$ exceeds about $a/2$, that is for

$$|\delta|\lesssim\frac{16R}{\pi^2a}=0.165 .$$

Above this range the well has its own compact state, which takes over the role of 1s. The next s state must be orthogonal to it and so has a node near the core, but farther out it can resemble the old 1s. The estimate is therefore a change centred at $V_c$, with half-width $0.165\,V_c$, that takes 2s from $-1.41$ to about $-5.6$ meV.

## Solution with the Coulomb field

**Outside the core.** Put $E=-\mathrm{Ry}/\nu^2$ and $\rho=2r/(\nu a)$. The radial equation becomes $u''=(1/4-\nu/\rho)u$, with primes denoting $d/d\rho$. Substituting $u=\rho e^{-\rho/2}I$ gives

$$\rho I''+(2-\rho)I'-(1-\nu)I=0 .$$

For $\nu<1$ the solution that makes $u$ decay is

$$I=\int_0^\infty e^{-\rho t}\left(1+\frac1t\right)^{\nu}dt .$$

Indeed, inserting it turns the left side into $-\int_0^\infty \frac{d}{dt}\left[e^{-\rho t}t^{1-\nu}(1+t)^{1+\nu}\right]dt$, which vanishes.

For small $\rho$, subtract from the integrand's second factor its slowly decaying part $1+\nu/(1+t)$. Since $\int_0^\infty e^{-\rho t}dt/(1+t)\to-\ln\rho-\gamma$, with $\gamma$ Euler's constant,

$$I\to\frac1\rho-\nu(\ln\rho+\gamma)+K,\qquad K=\int_0^\infty\left[\left(1+\frac1t\right)^\nu-1-\frac{\nu}{1+t}\right]dt .$$

With $s=t/(1+t)$, and an integration by parts using $ds/(1-s)^2=d[s/(1-s)]$,

$$K=\nu\int_0^1\frac{s^{-\nu}-s}{1-s}\,ds=\nu\left[1-\int_0^1\frac{1-s^{-\nu}}{1-s}ds\right]=\nu[1-\gamma-\psi(1-\nu)],$$

where $\psi$ is the digamma function. Multiply $I$ by $\rho e^{-\rho/2}\approx\rho(1-\rho/2)$, and use $\nu\rho=2r/a$ and $\ln\rho=\ln(2r/a)-\ln\nu$:

$$u\to1-\frac{2r}{a}\left[\ln\frac{2r}{a}+2\gamma-1+F(\nu)\right],\qquad F(\nu)=\psi(1-\nu)-\ln\nu+\frac1{2\nu}.$$

Analytic continuation in $\nu$ extends this beyond $\nu=1$.

**The core.** At $E=0$ the outer equation is $d^2u/dr^2=-2u/(ar)$. With $z=\sqrt{8r/a}$, two solutions are

$$\chi=-\frac{\pi z}{2}Y_1(z),\qquad \phi=\frac{a}{4}zJ_1(z).$$

The small-$z$ series $\pi Y_1=-2/z+z\ln(z/2)+(\gamma-\tfrac12)z+\dots$ gives $\chi\to1-(2r/a)[\ln(2r/a)+2\gamma-1]$, while $\phi\to r$. Write the zero-energy solution as $\chi-\phi/a_{cs}$. This defines the Coulomb-modified scattering length $a_{cs}$. If $L$ is the logarithmic derivative of the inner solution at $R$, then, with primes now meaning $d/dr$,

$$\frac1{a_{cs}}=\frac{\chi'-L\chi}{\phi'-L\phi}\bigg|_{r=R}.$$

Inside the well $u''=-[k^2+2/(ar)]u$. The series $u=\sum_j c_jr^j$, with $c_0=0$ and $c_1=1$, solves it if $j(j+1)c_{j+1}=-(2/a)c_j-k^2c_{j-1}$, and this supplies $L$.

**Level equation.** When $|E|\ll V_0$ and the decay length $\nu a$ is much larger than $R$, the core imposes nearly the same short-distance form at energy $E$ as at zero. Comparing the terms linear in $r$ gives

$$F(\nu)=\frac{a}{2a_{cs}} .$$

Because $F'=-\psi'(1-\nu)-1/\nu-1/(2\nu^2)<0$, there is one root in each interval $n-1<\nu<n$. As $a/(2a_{cs})$ rises from $-\infty$ to $+\infty$, the $n$th root moves from $n$ to $n-1$. For $n\ge2$, $n$s therefore approaches the former energy of $(n-1)$s. For $n=1$ the root falls towards 0. While $R\ll a_{cs}\ll a$, $F\approx1/(2\nu)$ gives $E\approx-\hbar^2/(2ma_{cs}^2)$ to leading order: 1s leaves the hydrogenic series. The limit is approached slowly, because $F$ also contains $-\ln\nu$: at $a_{cs}=0.01a$ the level equation still gives a binding energy 15% smaller than this. Once $a_{cs}$ is comparable with $R$, the condition $\nu a\gg R$ fails and the level equation no longer holds for 1s.

Near an integer, $\psi(1-\nu)\approx1/(\nu-n)$, so $\nu\approx n+2a_{cs}/a$ and

$$\Delta E_n\approx\frac{4\,\mathrm{Ry}}{n^3}\frac{a_{cs}}{a}.$$

At $V_0=0.1V_c$, $a_{cs}=-0.0796$ nm. The law gives a 1s shift of $4(5.6355)(-0.0796)/9.828=-0.183$ meV; the full value is $-0.188$ meV.

At the centre, $1/a_{cs}=0$, the roots of $F$ are $\nu=0.470$ and $1.496$. In this zero-range limit 1s is at $-4.54\,\mathrm{Ry}$ and 2s at $-0.447\,\mathrm{Ry}$, still far above $-\mathrm{Ry}$.

**Centre and width.** To first order in $R/a$ and $\delta$, compare the inner solution with $u_0=\sin(\pi r/2R)$, for which $u_0(R)=1$ and $u_0'(R)=0$. Integrating

$$(u_0u'-uu_0')'=-\left(\frac{2}{ar}+\frac{\pi^2\delta}{4R^2}\right)uu_0$$

with $u\approx u_0$ on the right gives

$$L=-\frac{2S}{a}-\frac{\pi^2\delta}{8R},\qquad S=\int_0^R\sin^2\frac{\pi r}{2R}\,\frac{dr}{r}=0.824 .$$

The outer solution has $L\approx-(2/a)[\ln(2R/a)+2\gamma+F]$. Equating the two,

$$\delta(\nu)=\frac{16R}{\pi^2a}\left[\ln\frac{2R}{a}+2\gamma-S+F(\nu)\right].$$

The centre ($F=0$) lies below $V_c$ when $R\ll a$, because the Coulomb attraction helps the well. At $R/a=0.001$ this law gives $\delta=-0.00954$, against $-0.00943$ from the full matching condition. For $R/a=0.102$ it gives $-0.21$ against $-0.133$, so first order is only a guide there.

**Finite range.** The compact 1s state needs one more term. Let $u_E$ be the true solution and $w_E$ its outer form continued to $r=0$, where it equals 1. With $\kappa=1/(\nu a)$, both obey $(u_0u_E'-u_Eu_0')'=\kappa^2u_0u_E$, where the subscript 0 now means zero energy. Integrate each from 0 to $R$ and subtract. The contributions at $R$ cancel. At the origin the true solutions give zero, and the continued ones give $w_0w_E'-w_Ew_0'=1/a_{cs}-2F/a$. Hence

$$\frac{2F}{a}-\frac1{a_{cs}}=\kappa^2\int_0^R(w_0w_E-u_0u_E)\,dr .$$

Replacing $E$ by zero in the integral gives

$$F(\nu)=\frac{a}{2a_{cs}}+\frac{r_e}{4a\nu^2},\qquad r_e=2\int_0^R(w_0^2-u_0^2)\,dr .$$

At the centre $r_e=1.22$ nm. The 1s energy changes from $-25.56$ meV (zero range) to $-27.53$ meV; diagonalization gives $-27.52$ meV.

## Comparison

The following energies, in meV, come from diagonalizing the full radial Hamiltonian.

| $V_0/V_c$ | $a/(2a_{cs})$ | 1s | 2s | 3s |
|---:|---:|---:|---:|---:|
| 0 | $-\infty$ | −5.64 | −1.41 | −0.626 |
| 0.500 | −5.93 | −7.96 | −1.66 | −0.696 |
| 0.867 | 0 | −27.5 | −2.52 | −0.903 |
| 1.000 | 1.09 | −53.0 | −2.92 | −0.985 |
| 1.500 | 3.47 | −274 | −3.72 | −1.130 |
| 2.000 | 4.70 | −636 | −4.01 | −1.178 |

The level equation gives $-2.517$ meV for 2s at the centre, against $-2.522$ meV in full.

The estimate finds the right region and direction, but differs in three ways. The centre is at $0.867V_c=1.164$ eV, not at $V_c$. The change is also wider: near $\nu=1.5$, $F'\approx-9.8$, so changing $a/(2a_{cs})$ by one moves $\nu$ by only about 0.1. In the table, $\nu=\sqrt{\mathrm{Ry}/|E|}$ for 2s falls from 1.84 at $0.5V_c$ to 1.23 at $1.5V_c$, so about 60% of the full change from 2 to 1 is spread over a range of depths as wide as $V_c$ itself. Finally, 2s has reached $-4.01$ meV at $2V_c$, not $-5.64$ meV. It meets the former 1s energy at $V_0=8.034V_c$, close to the point $a_{cs}=0$ at $8.033V_c$. That depth, 10.8 eV, has meaning only within the model.

The exchange becomes clean as $R/a$ falls. Between $0.5V_c$ and $2V_c$, 2s moves from $-0.254$ to $-0.946\,\mathrm{Ry}$ for $R/a=0.01$, and from $-0.250$ to $-0.994\,\mathrm{Ry}$ for $R/a=0.001$.

The wavefunctions support this reading. At $2V_c$, with $R=1$ nm, the squared overlap of the new 2s with the old 1s is 0.889, and the mean radius of the lowest state has shrunk from 14.7 to 0.98 nm. The bare well would bind at $-486$ meV; adding the mean Coulomb energy in that state, $-147$ meV, gives $-633$ meV, close to the full $-636$ meV. The centrifugal barrier keeps 2p out of the core: at the centre it shifts by about $-0.0001$ meV, while 2s shifts by $-1.11$ meV.

A Gaussian well $-V_G\,e^{-r^2/b^2}$ with $b=R$, its depth tuned to the same 2s energy at the centre, gives 3s at $-0.9027$ meV, against $-0.9030$ meV for the square well. Its 1s lies at $-28.5$ instead of $-27.5$ meV. In this comparison the shallow levels depend mainly on the scattering length, while 1s also depends on the range and profile of the well: with the same tuning, $b=0.8$ nm gives $-27.8$ meV and $b=1.2$ nm gives $-29.3$ meV, while 3s stays within 0.001 meV of the square-well value.

## Relation to a real donor

The mass and permittivity are rough values for GaAs. Its common shallow donors bind by roughly 6 meV, close to $\mathrm{Ry}$, which in this model means a weak core well below threshold: a 1s energy of $-6.0$ meV needs $V_0\approx0.17V_c$. The offset from $\mathrm{Ry}$ is comparable to the uncertainty left by the rough mass and permittivity, so it does not fix a core strength for real donors. The well is an artificial core: $V_c$ is 0.96 of a rough 1.4 eV gap and 4.5 times a rough 0.3 eV separation of the side valleys, so a single parabolic band is not justified inside it. A two-band mass $m(1+V_0/E_g)$ inside the well, with $E_g=1.4$ eV and with $\psi$ and $\psi'$ divided by the mass continuous at $R$, lowers the bare threshold by 14%, to 1.155 eV, nearly the scale $16R/(\pi^2a)$ itself. The figure is 13% for a low-temperature gap of 1.52 eV, and it depends on the matching rule: continuity of $\psi'$ itself would give 0.84 eV. The depths are thus not predictions for GaAs. At $V_c$ the 1s binding exceeds a rough optical-phonon energy of 36 meV, so static screening is doubtful; replacing $\varepsilon=13$ by a rough high-frequency value of 11 throughout moves 1s from $-53$ to $-67$ meV. Lattice relaxation, valley mixing and electron repulsion are left out and could change the deep state further. Resolving the shallow levels also calls for low temperature ($k_BT=0.36$ meV at 4.2 K, but 6.6 meV at 77 K), fields well below $\mathrm{Ry}/(8n^4ea)$, where the hydrogenic level $n$ reaches the top of the Coulomb barrier (0.72 kV/cm for 1s, 45 V/cm for 2s and 9 V/cm for 3s, far under the unit $\mathrm{Ry}/(ea)=5.7$ kV/cm), and donor densities well below the rough overlap scale $(0.25/a)^3\approx1.6\times10^{16}\ \text{cm}^{-3}$. Excited states, being larger, need a stricter density limit. In real samples impact ionization by free carriers, which the model leaves out, can empty shallow donors at fields below the 1s value. Further values are in the numerical output.

## Values computed for the example and the checks

```
mass 0.07 m_e, permittivity 13.0, R = 1.0 nm
a = 9.828 nm, Ry = 5.6355 meV, R/a = 0.1018
bare-well threshold depth Vc = 1.3430 eV
pure donor 1s 2s 3s (meV): -5.6355 -1.4089 -0.6262
universal nu at 1/a_cs=0: 0.46957 1.49637 2.49867
universal E/Ry: -4.5351 -0.4466 -0.1602
centre 1/a_cs=0 at V0/Vc = 0.8666, V0 = 1.1638 eV
V0/Vc | a/(2a_cs) | 1s 2s 3s (meV) | 2s 3s level eq. (meV)
0.5000 |  -5.9341 | -7.964 -1.6570 -0.6964 | -1.6565 -0.6964
0.8666 |  -0.0000 | -27.519 -2.5216 -0.9030 | -2.5168 -0.9026
1.0000 |   1.0877 | -52.955 -2.9216 -0.9848 | -2.9160 -0.9844
1.5000 |   3.4711 | -274.333 -3.7183 -1.1300 | -3.7141 -1.1298
2.0000 |   4.7022 | -636.291 -4.0113 -1.1784 | -4.0082 -1.1783
4.0000 |   6.8813 | -2649.485 -4.3741 -1.2352 | -4.3725 -1.2352
V0=0.1Vc: a_cs = -0.07961 nm; 1s shift -0.1877 meV, linear law -0.1826 meV
centre 1s: zero range -25.558, with r_e -27.527, full -27.519 meV; r_e = 1.2214 nm
2s = -Ry at V0/Vc = 8.0344; a_cs = 0 at 8.0331
V0=2Vc: bare state -486.29, mean Coulomb -146.98, sum -633.27, full 1s -636.29 meV
mean radius of 1s at V0 = 0, centre, 2Vc (nm): 14.741 3.899 0.981
|<new 2s|old 1s>|^2 at V0=2Vc, R = 1.0 nm: 0.8892
same for R/a=0.01 at V0=0.5Vc: 0.00027, at 2Vc: 0.99733
shift at centre: 2p -0.000124 meV, 2s -1.1127 meV
Gaussian well 1.2900 eV, same 2s: 3s -0.90270 (square -0.90301), 1s -28.534 (square -27.519) meV
R/a | centre V0/Vc | 1s, 2s at centre | 2s at 0.5Vc, 2Vc (all E/Ry)
0.1 | 0.86612 | -4.8757 -0.4474 | -0.2934 -0.7145
0.01 | 0.94609 | -4.5611 -0.4467 | -0.2543 -0.9462
0.001 | 0.99057 | -4.5376 -0.4466 | -0.2504 -0.9938
S = 0.82414; R/a=0.001: centre shift -0.009434, law -0.009539
width from nu2=1.75 to 1.25: 0.009943, law 0.010147
rough inputs: gap 1.4 eV, side valley 0.3 eV, high-freq. permittivity 11.0, LO phonon 36.0 meV
two-band threshold 1.1549 eV, change -14.0 %
Vc/gap = 0.959, Vc/valley = 4.48
1s at V0=Vc: static -52.95, high-freq. -66.94 meV
kT at 4.2, 77, 300 K (meV): 0.362 6.635 25.852
field scale Ry/(e a) = 5.734 kV/cm
donor density (0.25/a)^3 = 1.65e+16 cm^-3
```
